Dear colleague,

The thickness series you plan on ultrathin copper wiring films has a simple prediction for the part of the electron-phonon coupling that comes from a vibrating film boundary. The coupling of a quantum-well state jumps each time a new subband crosses the Fermi energy, and the jumps ride on a $1/d$ envelope if states of equal perpendicular wave number are compared. If you follow a fixed subband label instead, the envelope is $1/d^3$. Here is the full derivation, followed by numbers for one film.

## 1. Premises and conventions

**Electrons.** The film fills $0<z<d$ and has area $A$. Electrons are independent, with one isotropic mass $m$ and spin conserved. Energies are counted from the bottom of the well. The wall at $z=0$ is rigid and impenetrable. The wall at $z=d$ is first a step of height $V_0$, with the same mass $m$ outside, and later $V_0\to\infty$. The states are

$$\psi_{n\mathbf K}=\frac{e^{i\mathbf K\cdot\mathbf R}}{\sqrt A}\,\varphi_n(z),\qquad E_{n\mathbf K}=E_n+\frac{\hbar^2K^2}{2m},$$

with $n=1,2,\dots$ and in-plane wave vector $\mathbf K$.

**Wall.** The upper wall sits at $z=d+u(\mathbf R)$. It has mass $\rho_s$ per area, and each patch is bound by its own spring of angular frequency $\omega_0$. Its modes therefore share one frequency:

$$u(\mathbf R)=\sum_{\mathbf Q}\sqrt{\frac{\hbar}{2\rho_sA\omega_0}}\,\bigl(b_{\mathbf Q}+b^\dagger_{-\mathbf Q}\bigr)e^{i\mathbf Q\cdot\mathbf R}.$$

The sum runs up to a finite cutoff that exceeds $2\sqrt{2m(E_F+\hbar\omega_0)}/\hbar$. This covers every momentum transfer below, because neither the initial nor the final in-plane wave number exceeds half of that value.

**Order of approximation.** The coupling is kept to first order in $u$ at finite $V_0$, and the limit $V_0\to\infty$ is taken afterwards. Rates follow from Fermi's golden rule. The phonons are in equilibrium at temperature $T$, and the chemical potential $E_F$ is the same for every $d$ and $T$. All couplings below are those of the upper wall alone.

## 2. The matrix element of a moving wall

The displaced step is $V_0\,\theta(z-d-u)$. Its first-order change is

$$H_1=-V_0\,u(\mathbf R)\,\delta(z-d).\tag{1}$$

The minus sign says that an outward displacement lowers the potential in the strip that the wall has vacated. So we need $\varphi_n$ at the wall.

Inside the film $\varphi_n=B_n\sin k_nz$. Outside it decays as $e^{-\kappa_n(z-d)}$, with

$$k_n^2+\kappa_n^2=\frac{2mV_0}{\hbar^2}.$$

Continuity of $\varphi_n$ and of its slope gives $k_n\cot k_nd=-\kappa_n$, hence

$$\sin^2k_nd=\frac{1}{1+\cot^2k_nd}=\frac{k_n^2}{k_n^2+\kappa_n^2}=\frac{\hbar^2k_n^2}{2mV_0}.\tag{2}$$

The normalisation integral has an inside part and a tail:

$$\frac1{B_n^2}=\frac d2-\frac{\sin k_nd\cos k_nd}{2k_n}+\frac{\sin^2k_nd}{2\kappa_n}.$$

In the second term, $\cos k_nd=-(\kappa_n/k_n)\sin k_nd$. The last two terms combine to

$$\sin^2k_nd\left(\frac{\kappa_n}{2k_n^2}+\frac1{2\kappa_n}\right)=\frac{k_n^2}{k_n^2+\kappa_n^2}\;\frac{k_n^2+\kappa_n^2}{2k_n^2\kappa_n}=\frac1{2\kappa_n},$$

so that

$$B_n^2=\frac{2}{d+1/\kappa_n}.\tag{3}$$

The negative cotangent places $k_nd$ between $(n-\tfrac12)\pi$ and $n\pi$. The sign of $\sin k_nd$ is therefore $(-1)^{n+1}$, and the product of two such signs is $(-1)^{n+m'}$, where $m'$ labels the second subband. I write $m'$ to keep it apart from the mass. From (1), (2) and (3), the matrix element per unit displacement is

$$D_{m'n}=-V_0\varphi_{m'}(d)\varphi_n(d)=-(-1)^{n+m'}\frac{\hbar^2k_nk_{m'}}{m\sqrt{(d+1/\kappa_n)(d+1/\kappa_{m'})}}.$$

The height $V_0$ has cancelled in front: a higher step pushes harder, but the density at the wall falls as $1/V_0$. For $V_0\to\infty$ at fixed labels, $\kappa_n\to\infty$ and $\cot k_nd\to-\infty$, so $k_n\to n\pi/d$ and

$$D_{m'n}=-(-1)^{n+m'}\,\frac{\hbar^2k_nk_{m'}}{m\,d},\qquad k_n=\frac{n\pi}{d}.\tag{4}$$

The diagonal element can be checked without any perturbation theory. The hard-wall level is $E_n=\hbar^2\pi^2n^2/(2md^2)$, and its derivative with respect to thickness is

$$\frac{dE_n}{dd}=-\frac{\hbar^2\pi^2n^2}{md^3}=-\frac{\hbar^2k_n^2}{md}=D_{nn}.$$

## 3. From matrix element to coupling strength

Between $\psi_{n\mathbf K}$ and $\psi_{m'\mathbf K'}$, the in-plane integral of $u(\mathbf R)$ selects the single wave vector $\mathbf Q=\mathbf K'-\mathbf K$. Apart from phonon occupation factors, the squared coupling is

$$|g_{m'n}|^2=\frac{\hbar}{2\rho_sA\omega_0}\,D_{m'n}^2.$$

It does not depend on $\mathbf K$ or $\mathbf K'$. Define the coupling-weighted density of final states at energy $E$,

$$F_n(E)=\sum_{m'\mathbf K'}|g_{m'n}|^2\,\delta(E-E_{m'\mathbf K'}).$$

For one spin, the number of states in subband $m'$ below $E$ is the area of the occupied disc times $A/4\pi^2$:

$$\frac{A}{4\pi^2}\,\pi K_{\max}^2=\frac{A\,m\,(E-E_{m'})}{2\pi\hbar^2}\qquad(E>E_{m'}).$$

Its derivative with respect to $E$ is the constant $Am/(2\pi\hbar^2)$. Below $E_{m'}$ the density of states vanishes. This constant density is the origin of the steps: a subband contributes its full weight as soon as it opens. Since the wall conserves spin, no factor of two appears. Inserting (4),

$$F_n(E)=\frac{Am}{2\pi\hbar^2}\,\frac{\hbar}{2\rho_sA\omega_0}\,\frac{\hbar^4k_n^2}{m^2d^2}\sum_{m'=1}^{N(E)}k_{m'}^2
=\frac{\hbar^3k_n^2}{4\pi m\rho_s\omega_0d^2}\sum_{m'=1}^{N(E)}k_{m'}^2,\tag{5}$$

where $N(E)$ is the number of subbands open at $E$. The area has dropped out.

For a state of subband $n$ at the Fermi energy I use the convention

$$\lambda_n=\frac{2F_n(E_F)}{\hbar\omega_0}.$$

Writing $N=N(E_F)$, this gives

$$\boxed{\;\lambda_n=C\,\frac{k_n^2}{d^2}\sum_{m'=1}^{N}k_{m'}^2,\qquad C=\frac{\hbar^2}{2\pi m\rho_s\omega_0^2}\;}\tag{6}$$

## 4. The phonon width

Let $\Gamma_n$ be the full width at half maximum, equal to $\hbar$ times the relaxation rate of the occupation of the state. That rate is the sum of the scattering-out and scattering-in rates. Let $n_B$ be the Bose occupation at $\hbar\omega_0$ and $f'$ the Fermi occupation of the partner state.

For partners at $E_F+\hbar\omega_0$, scattering out absorbs a phonon and scattering in emits one. The weights add to

$$n_B(1-f')+(n_B+1)f'=n_B+f'.$$

For partners at $E_F-\hbar\omega_0$, scattering out emits and scattering in absorbs:

$$(n_B+1)(1-f')+n_Bf'=n_B+1-f'.$$

With $x=\hbar\omega_0/k_BT$, the upper partners have $f'=1/(e^x+1)$ and the lower ones have $1-f'=1/(e^x+1)$. Both weights are therefore equal:

$$\frac1{e^x-1}+\frac1{e^x+1}=\frac{2e^x}{e^{2x}-1}=\frac1{\sinh x}.$$

The golden rule supplies the factor $2\pi$, and

$$\Gamma_n=\frac{2\pi}{\sinh x}\bigl[F_n(E_F+\hbar\omega_0)+F_n(E_F-\hbar\omega_0)\bigr].\tag{7}$$

Each subband thus enters the width in two steps as $d$ grows. The first comes when its bottom passes $E_F+\hbar\omega_0$, the second when it passes $E_F-\hbar\omega_0$. If no subband bottom lies between these two energies, both terms equal $F_n(E_F)$ and

$$\Gamma_n=2\pi\lambda_n\,\frac{\hbar\omega_0}{\sinh(\hbar\omega_0/k_BT)}.\tag{8}$$

Since $x/\sinh x\to1$ for $x\to0$, this tends to $2\pi\lambda_nk_BT$ for $k_BT\gg\hbar\omega_0$. Width and coupling then share one thickness dependence.

## 5. Steps and envelope

Let $k_F=\sqrt{2mE_F}/\hbar$ and $\nu=k_Fd/\pi$. A subband is open when $k_{m'}\le k_F$, counting the threshold itself as open, so $N$ is the integer part of $\nu$. The sum of squares gives

$$\sum_{m'=1}^{N}k_{m'}^2=\frac{\pi^2}{d^2}\,\frac{N(N+1)(2N+1)}6.\tag{9}$$

**Between openings.** With $N$ and the label $n$ fixed, $k_n^2$ contributes $d^{-2}$, the sum contributes $d^{-2}$ and the prefactor in (6) contributes $d^{-2}$. The coupling falls as $d^{-6}$.

**At an opening.** When subband $P$ opens, $N$ rises from $P-1$ to $P$ at fixed $d$. The sum gains the term $P^2$ on top of $(P-1)P(2P-1)/6$, so that for $P\ge2$

$$\frac{\lambda_n^{\text{above}}}{\lambda_n^{\text{below}}}=1+\frac{6P}{(P-1)(2P-1)}.\tag{10}$$

The ratio is the same for all states $n<P$, because $k_n^2$ cancels.

**The envelope.** To expose the smooth part, substitute (9) into (6) and pull out the power of $k_F$:

$$\lambda_n=C\,\frac{k_n^2k_F^3}{3\pi d}\;s(\nu),\qquad s(\nu)=\frac{N(N+1)(2N+1)}{2\nu^3}.\tag{11}$$

On the plateau $N\le\nu<N+1$, the function $s$ decreases from its value at $\nu=N$ towards its limit at $\nu\to N+1$. For $N\ge1$,

$$\frac{N(2N+1)}{2(N+1)^2}<s(\nu)\le\frac{(N+1)(2N+1)}{2N^2}.$$

Both bounds tend to 1 as $N\to\infty$. The jump of $s$ at the opening of subband $P$ is

$$\frac{(P+1)(2P+1)-(P-1)(2P-1)}{2P^2}=\frac3P,$$

so the sawtooth shrinks as the film thickens.

Now the question of what is held fixed becomes decisive. Equation (11) gives $1/d$ if $k_n$ is fixed, that is, if states of the same perpendicular energy $\hbar^2k_n^2/2m$ are compared at the same $E_F$. Such a state with wave number $k$ exists at the thicknesses $d=n\pi/k$, so its label must grow with the film. If you follow one label, $k_n^2=n^2\pi^2/d^2$ supplies two further powers.

A third choice is the average over all open subbands at $E_F$. Their densities of states are equal, so the weights are equal. With $S$ the sum in (9),

$$\bar\lambda=\frac1N\sum_{n=1}^N\lambda_n=\frac{C\,S^2}{N\,d^2}\;\longrightarrow\;C\,\frac{k_F^5}{9\pi d},$$

because $S\to k_F^3d/3\pi$ and $N\to k_Fd/\pi$ for large $\nu$.

| Held fixed, together with $E_F$ | Thickness law |
|---|---|
| label $n$ and number of open subbands $N$ | $d^{-6}$ |
| label $n$, many open subbands | envelope $d^{-3}$ |
| perpendicular wave number $k_n$, many open subbands | envelope $d^{-1}$ |
| average over open subbands, many of them | envelope $d^{-1}$ |

The $1/d$ law has a transparent count. Each of the two states in the matrix element has a squared wall slope proportional to $1/d$, which gives $1/d^2$ in the rate. The number of open final subbands grows as $d$ and returns one power.

## 6. Numbers for one copper wiring film

Take a film of thickness $d=$ 2 nm at $T=$ 300 K. The compiled Debye temperature of copper is 343 K (Wikipedia), and I assume that the wall quantum is $\hbar\omega_0=k_B\Theta_D$, which gives 29.6 meV. The remaining model parameters are an assumed Fermi energy of 7 eV above the well bottom, an assumed mass $m$ equal to the free-electron mass, and a wall that carries one copper mass of 63.546 amu per assumed area of 0.06 nm². The results below belong to this model film.

**Open subbands.** The Fermi wave number is $k_F=$ 13.6 nm⁻¹, so $\nu=$ 8.63 and $N=$ 8. The highest open subband has its bottom at 6.02 eV, and the next one lies at 7.61 eV. Neither lies within $\hbar\omega_0$ of $E_F$, so (8) applies.

**Coupling and width.** For the highest open subband, $k_n=$ 12.6 nm⁻¹, and (6) gives

$\lambda_n=$ 0.0109.

The smooth factor in (11) alone would give 0.0114; the ratio of the two is $s=$ 0.952. From (8), the wall contributes a width of

$\Gamma_n=$ 1.43 meV.

For the lowest subband at the Fermi energy, both quantities are smaller by the factor $N^2$, since $\lambda_n\propto n^2$ in a given film. Its coupling is 1.70 × 10⁻⁴.

**The next step.** Subband 9 opens at $E_F$ when the film reaches $d=$ 2.0860 nm. Following the same label $n=$ 8 to that thickness, $\lambda_n$ jumps from 0.00846 to 0.0118, a factor of 1.40, in accord with (10). In the width, this jump is split according to (7): the first step appears at $d=$ 2.0816 nm and the second at $d=$ 2.0904 nm. A thickness series at fixed label that crosses this interval should therefore show, within the model, a width that falls as $d^{-6}$, rises in two steps, and then falls as $d^{-6}$ again.